# How a weak impurity near a film wall mimics white-noise roughness: a program that tests the result

```python
# RESULT UNDER TEST
# A weak impurity U*delta at distance d from a hard wall of a film (thickness a)
# couples subbands n and m with strength 2*pi^2*U*d^2*n*m/a^3 when k_F*d << 1.
# This equals the coupling by a wall displacement h = s*delta(r-R), with
# s = 2*m_z*U*d^2/hbar^2, so random impurities act as white-noise roughness.
# Units: nm and eV; masses in electron masses; K = hbar^2/(2*m_e) in eV nm^2.
# "Coupling" means the matrix element times the film area (eV nm^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0

pi = np.pi
K = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
hbar_eVs = const.hbar / const.e

# Rough PbTe values (permittivity near 300 K) and round model parameters
a, d, width = 20.0, 0.5, 0.1
m_long, m_trans = 0.24, 0.024
m_z = m_long
E_F, temperature = 0.050, 77.0
U, n_imp = 0.2, 0.5
barrier, gap, mobility, permittivity = 4.0, 0.2, 3.0, 400.0
corr_length = 1.0
step = 0.01


def film_states(count, pad=0.0, height=0.0):
    """Normalized film states by finite differences; optional outer barrier."""
    n_pad = int(round(pad / step))
    n_film = int(round(a / step))
    index = np.arange(-n_pad + 1, n_film + n_pad)
    z = index * step
    mid = (np.arange(-n_pad, n_film + n_pad) + 0.5) * step
    mass = np.where((mid > 0) & (mid < a), m_z, 1.0)
    potential = np.where((index < 0) | (index > n_film), height, 0.0)
    potential[(index == 0) | (index == n_film)] = height / 2
    hop = K / step**2 / mass
    energy, vec = eigh_tridiagonal(hop[:-1] + hop[1:] + potential,
                                   -hop[1:-1], select='i',
                                   select_range=(0, count - 1))
    return z, energy, vec / np.sqrt(step)


def coupling_matrix(z, states, distance):
    """Impurity coupling, with each state's slope at the wall made positive."""
    value = np.abs(states[np.argmin(np.abs(z - distance))])
    return U * np.outer(value, value)


k_F = np.sqrt(E_F * m_z / K)
N = int(k_F * a / pi)
n = np.arange(1, N + 1)
nm = np.outer(n, n)
z, levels, states = film_states(N + 1)
exact = coupling_matrix(z, states[:, :N], d)
g = 2 * pi**2 * U * d**2 / a**3
law = g * nm

# Near-wall law and its first correction, from diagonalized film states
for distance in (0.25, 0.5):
    numeric = coupling_matrix(z, states[:, :N], distance)
    leading = 2 * pi**2 * U * distance**2 / a**3 * nm
    correction = -(n[:, None]**2 + n[None, :]**2) * (pi * distance / a)**2 / 6
    assert np.max(np.abs(numeric / leading - 1 - correction)) < 3e-4

# Finite-range impurity: the second moment about the wall sets the strength


def smeared(zz):
    profile = np.exp(-(zz - d)**2 / (2 * width**2)) / (width * np.sqrt(2 * pi))
    return profile * 2 / a * np.sin(pi * zz / a) * np.sin(2 * pi * zz / a)


range_coupling = U * quad(smeared, 0, d + 8 * width, epsabs=1e-13)[0]
range_law = 2 * g * (1 + width**2 / d**2)
assert abs(range_coupling / range_law - 1) < 0.01


# Corrugated wall z = h0*cos(q*x), far wall z = 1, energies in hbar^2/(2m).
# A sum of free waves must vanish on the corrugated wall.
def boundary_determinant(energy, k_start, q, h0):
    theta = 2 * pi * np.arange(64) / 64
    depth = 1 - h0 * np.cos(theta)
    orders = np.arange(-2, 3)
    matrix = np.empty((5, 5))
    for col, order in enumerate(orders):
        kz2 = energy - (k_start + order * q)**2
        kz = np.sqrt(abs(kz2))
        if kz2 > 0:
            wave = np.sin(kz * depth)
        else:
            wave = np.sinh(kz * depth) / np.cosh(kz)
        for row, other in enumerate(orders):
            matrix[row, col] = np.mean(wave * np.cos((order - other) * theta))
    return np.linalg.det(matrix)


s = m_z * U * d**2 / K
h0 = 1e-3
wall_results = []
for low, high in ((1, 2), (1, 3), (2, 3)):
    k_high = 0.2 * pi
    E0 = (high * pi)**2 + k_high**2
    k_low = -np.sqrt(E0 - (low * pi)**2)
    q = k_high - k_low
    expected = 2 * pi**2 * low * high
    span = expected * h0
    args = (k_high, q, h0)
    lower = brentq(boundary_determinant, E0 - span, E0, args=args, xtol=1e-12)
    upper = brentq(boundary_determinant, E0, E0 + span, args=args, xtol=1e-12)
    measured = (upper - lower) / h0
    assert abs(measured / expected - 1) < 0.005
    # The same wall result, with h = s*delta, must reproduce the impurity
    from_wall = s * K / m_z * measured / a**3
    allowed = (low**2 + high**2) * (pi * d / a)**2 / 6 + 0.005
    assert abs(exact[low - 1, high - 1] / from_wall - 1) < allowed
    wall_results.append((low, high, measured, expected))

# Random impurity positions give a flat fluctuation spectrum
rng = np.random.default_rng(7)
positions = rng.random((4000, 50, 2))
spectrum = []
for wave_vector in ((1, 0), (3, 2), (7, 5)):
    phase = 2 * pi * positions @ np.array(wave_vector)
    spectrum.append(np.mean(np.abs(np.exp(1j * phase).sum(axis=1))**2) / 50)
assert np.max(np.abs(np.array(spectrum) - 1)) < 0.07  # sampling error 1.6%

# Gaussian roughness with the same long-wave spectrum
white_power = n_imp * s**2
rms_height = np.sqrt(white_power / pi) / corr_length
q_max = 2 * np.sqrt((E_F - levels[0]) * m_trans / K)


def rough_integrand(r, q):
    return (2 * pi * r * rms_height**2 * np.exp(-(r / corr_length)**2)
            * j0(q * r))


for q in (0.0, q_max, 2.0):
    direct = quad(rough_integrand, 0, 10 * corr_length, args=(q,))[0]
    formula = white_power * np.exp(-(q * corr_length)**2 / 4)
    assert abs(direct / formula - 1) < 1e-5
whiteness = quad(rough_integrand, 0, 10 * corr_length,
                 args=(q_max,))[0] / white_power

# Golden-rule rates: explicit sum over in-plane states against the formula
box, broad = 3000.0, 0.001
k_axis = 2 * pi / box * np.arange(-110, 111)
E_par = K / m_trans * (k_axis[:, None]**2 + k_axis[None, :]**2)
state_density = np.array([
    np.sum(np.exp(-((E_F - E - E_par) / broad)**2 / 2))
    / (broad * np.sqrt(2 * pi) * box**2) for E in levels[:N]])
rate_sum = 2 * pi * n_imp * (exact**2 @ state_density)
rate_law = (n_imp * m_trans / (2 * K) * g**2 * n**2
            * N * (N + 1) * (2 * N + 1) / 6)
assert np.max(np.abs(rate_sum / rate_law - 1)) < 0.06  # includes k_F*d error

# Finite surface barrier: nm pattern survives, strength changes
z_soft, levels_soft, soft_states = film_states(N, 1.5, barrier)
soft = coupling_matrix(z_soft, soft_states, d)
ell = 1 / (m_z * np.sqrt(barrier / K))
soft_factor = soft[0, 0] / exact[0, 0]
soft_estimate = ((d + ell) / d)**2 * (a / (a + 2 * ell))**3
soft_pattern = soft / soft[0, 0] / nm
assert abs(soft_factor / soft_estimate - 1) < 0.03
assert np.max(np.abs(soft_pattern - 1)) < (k_F * (d + ell))**2 / 3

# Size of second Born term over first, bulk estimate, Gaussian impurity
angular = quad(lambda u: 1 / (u**2 / m_long + (1 - u**2) / m_trans), -1, 1)[0]
radial = quad(lambda k: np.exp(-(k * width)**2), 0, 10 / width)[0]
born_ratio = U * angular * radial / (4 * pi**2 * K)

# Three oblique valleys, long axes at cos(angle) = 1/3 to the film normal
inverse_zz = (1 / 9) / m_long + (8 / 9) / m_trans
m_dos_oblique = np.sqrt(m_long * m_trans**2 * inverse_zz)
N_oblique = int(np.sqrt(E_F / (K * inverse_zz)) * a / pi)
n_obl = np.arange(1, N_oblique + 1)
valley_ratio = (3 * m_dos_oblique * np.sum(n_obl**2)
                / (m_trans * np.sum(n**2)))
E_oblique = K * inverse_zz * (pi * n_obl / a)**2
sheet = (m_trans * np.sum(E_F - levels[:N])
         + 3 * m_dos_oblique * np.sum(E_F - E_oblique)) / (2 * pi * K)

kT = const.k * temperature / const.e
next_occupation = 1 / (1 + np.exp((levels[N] - E_F) / kT))
bulk_width = const.hbar / (m_trans * const.m_e * mobility)
coulomb = const.e / (const.epsilon_0 * permittivity) * 1e9 / q_max**2

# Generic good metal: which subbands still follow the law?
metal_lambda, metal_a, metal_d = 0.52, 10.0, 0.1
metal_k = 2 * pi / metal_lambda
metal_N = int(metal_k * metal_a / pi)
metal_phase = np.arange(1, metal_N + 1) * pi * metal_d / metal_a
metal_ratio = (np.sin(metal_phase) / metal_phase)**2
metal_good = int(np.sum(metal_ratio > 0.9))

print(f"Film: thickness {a:.1f} nm, impurity distance {d:.2f} nm")
print(f"Masses: normal {m_z:.3f}, in-plane {m_trans:.3f} m_e")
print(f"Fermi energy above band edge: {E_F*1e3:.1f} meV")
print(f"Impurity strength U: {U:.2f} eV nm^3")
print(f"Impurity areal density: {n_imp*1e14:.2e} cm^-2")
print(f"Normal Fermi wavenumber: {k_F:.4f} nm^-1")
print(f"Normal Fermi wavelength: {2*pi/k_F:.2f} nm; k_F d = {k_F*d:.3f}")
print(f"Open subbands N: {N}")
print("Subband energies 1..N+1: " +
      ", ".join(f"{E*1e3:.2f}" for E in levels) + " meV")
print(f"Sheet density, all valleys, T=0: {sheet*1e14:.3e} cm^-2")
print(f"Coupling unit g: {g*1e6:.2f} ueV nm^2")
for i in range(N):
    for j in range(i, N):
        print(f"Coupling {i+1},{j+1}: exact {exact[i,j]*1e6:.2f}, "
              f"nm law {law[i,j]*1e6:.2f} ueV nm^2")
for low, high, measured, expected in wall_results:
    print(f"Wall test {low},{high}: splitting/h0 {measured:.4f}, "
          f"2 pi^2 nm {expected:.4f} (scaled units)")
print("Random-position spectrum / white value: " +
      ", ".join(f"{value:.3f}" for value in spectrum))
print(f"Equivalent displacement volume s: {s:.4f} nm^3")
print(f"Mean wall shift n_i s: {n_imp*s:.4f} nm")
print(f"White-noise power n_i s^2: {white_power:.5f} nm^4")
print(f"Equivalent roughness: rms {rms_height:.4f} nm, "
      f"correlation length {corr_length:.1f} nm")
print(f"Largest in-plane momentum transfer: {q_max:.4f} nm^-1")
print(f"Roughness spectrum there / white value: {whiteness:.4f}")
for i in range(N):
    print(f"Subband {i+1}: hbar/tau sum {rate_sum[i]*1e9:.2f}, "
          f"law {rate_law[i]*1e9:.2f} neV")
    print(f"Subband {i+1}: lifetime from law {hbar_eVs/rate_law[i]*1e9:.2f} ns")
print(f"Surface barrier {barrier:.1f} eV: extrapolation length {ell:.3f} nm")
print(f"Barrier changes coupling 1,1 by factor {soft_factor:.3f}; "
      f"estimate {soft_estimate:.3f}")
print(f"With barrier, coupling N,N / (N^2 coupling 1,1): "
      f"{soft_pattern[-1,-1]:.4f}")
print(f"Impurity width {width:.2f} nm: coupling 1,2 / point nm law "
      f"{range_coupling/(2*g):.4f}")
print(f"Size of second Born / first, bulk estimate: {born_ratio:.3f}")
print(f"Temperature {temperature:.0f} K: kT {kT*1e3:.2f} meV, "
      f"next-subband occupation {next_occupation:.3f}")
print(f"Nonparabolicity E_F/gap: {E_F/gap:.2f} (gap {gap:.2f} eV)")
print(f"Oblique valleys: {N_oblique} open subband(s) each")
print(f"Added rate if intervalley U is equal: {valley_ratio:.3f} of rate law")
print(f"Bulk transport hbar/tau at {mobility*1e4:.0f} cm2/Vs: {bulk_width*1e3:.2f} meV")
print(f"Unscreened unit charge, permittivity {permittivity:.0f}, at largest q: "
      f"{coulomb:.3f} eV nm^3")
print(f"Metal: wavelength {metal_lambda:.2f}, film {metal_a:.1f}, "
      f"impurity distance {metal_d:.2f} nm")
print(f"Metal: k_F d {metal_k*metal_d:.3f}, open subbands {metal_N}")
print(f"Metal: exact/nm law at top subband {metal_ratio[-1]:.3f}")
print(f"Metal: diagonal law within 10% up to subband {metal_good}")
print("success")
```

Printed output:

```
Film: thickness 20.0 nm, impurity distance 0.50 nm
Masses: normal 0.240, in-plane 0.024 m_e
Fermi energy above band edge: 50.0 meV
Impurity strength U: 0.20 eV nm^3
Impurity areal density: 5.00e+13 cm^-2
Normal Fermi wavenumber: 0.5612 nm^-1
Normal Fermi wavelength: 11.20 nm; k_F d = 0.281
Open subbands N: 3
Subband energies 1..N+1: 3.92, 15.67, 35.25, 62.67 meV
Sheet density, all valleys, T=0: 2.285e+12 cm^-2
Coupling unit g: 123.37 ueV nm^2
Coupling 1,1: exact 123.12, nm law 123.37 ueV nm^2
Coupling 1,2: exact 245.47, nm law 246.74 ueV nm^2
Coupling 1,3: exact 366.32, nm law 370.11 ueV nm^2
Coupling 2,2: exact 489.43, nm law 493.48 ueV nm^2
Coupling 2,3: exact 730.38, nm law 740.22 ueV nm^2
Coupling 3,3: exact 1089.93, nm law 1110.33 ueV nm^2
Wall test 1,2: splitting/h0 39.4783, 2 pi^2 nm 39.4784 (scaled units)
Wall test 1,3: splitting/h0 59.2172, 2 pi^2 nm 59.2176 (scaled units)
Wall test 2,3: splitting/h0 118.4341, 2 pi^2 nm 118.4353 (scaled units)
Random-position spectrum / white value: 1.016, 0.998, 0.981
Equivalent displacement volume s: 0.3150 nm^3
Mean wall shift n_i s: 0.1575 nm
White-noise power n_i s^2: 0.04960 nm^4
Equivalent roughness: rms 0.1257 nm, correlation length 1.0 nm
Largest in-plane momentum transfer: 0.3408 nm^-1
Roughness spectrum there / white value: 0.9714
Subband 1: hbar/tau sum 33.01, law 33.56 neV
Subband 1: lifetime from law 19.62 ns
Subband 2: hbar/tau sum 131.22, law 134.23 neV
Subband 2: lifetime from law 4.90 ns
Subband 3: hbar/tau sum 292.22, law 302.01 neV
Subband 3: lifetime from law 2.18 ns
Surface barrier 4.0 eV: extrapolation length 0.407 nm
Barrier changes coupling 1,1 by factor 2.901; estimate 2.917
With barrier, coupling N,N / (N^2 coupling 1,1): 0.9471
Impurity width 0.10 nm: coupling 1,2 / point nm law 1.0336
Size of second Born / first, bulk estimate: 0.108
Temperature 77 K: kT 6.64 meV, next-subband occupation 0.129
Nonparabolicity E_F/gap: 0.25 (gap 0.20 eV)
Oblique valleys: 1 open subband(s) each
Added rate if intervalley U is equal: 0.643 of rate law
Bulk transport hbar/tau at 30000 cm2/Vs: 1.61 meV
Unscreened unit charge, permittivity 400, at largest q: 0.390 eV nm^3
Metal: wavelength 0.52, film 10.0, impurity distance 0.10 nm
Metal: k_F d 1.208, open subbands 38
Metal: exact/nm law at top subband 0.607
Metal: diagonal law within 10% up to subband 17
success
```
